# Level Anticrossings and Polarisation Sign in a Three-Spin SABRE Model: a numerical check

```python
"""
SABRE level anticrossings for two hydride protons a,b and one target spin S.
H/h = -nu_h(Iaz+Ibz) - nu_s Sz + J Ia.Ib + Ja Ia.S + Jb Ib.S   (Hz)
Sigma=Ja+Jb, D=Ja-Jb, difference = nu_h-nu_s.
Result under test, for |Sigma|,|D| << |J|:
  A = J - Sigma/4 + (D^2-2 Sigma^2)/(16 J)
  difference=+A: S0,alpha <-> T+,beta, target polarisation P=2<Sz> < 0
  difference=-A: S0,beta <-> T-,alpha, P > 0
  effective coupling V = -D/(2 sqrt2) (1+Sigma/(4J)), minimum gap 2|V|.
The initial state is a hydride singlet and an unpolarised target.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

# Spin operators are built from their definition in the product basis.
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)


def place(op, site):
    factors = [one, one, one]
    factors[site] = op
    return np.kron(np.kron(factors[0], factors[1]), factors[2])


spins = [[place(op, site) for op in (sx, sy, sz)] for site in range(3)]


def scalar_product(i, k):
    return sum(p @ q for p, q in zip(spins[i], spins[k])).real


dot_ab = scalar_product(0, 1)
dot_as = scalar_product(0, 2)
dot_bs = scalar_product(1, 2)
hydride_z = (spins[0][2] + spins[1][2]).real
target_z = spins[2][2].real
total_z = np.diag(hydride_z + target_z)
rho_start = (np.eye(8) / 4 - dot_ab) / 2


def hamiltonian(nu_h, nu_s, j, ja, jb):
    return (-nu_h * hydride_z - nu_s * target_z
            + j * dot_ab + ja * dot_as + jb * dot_bs)


def crossing(j, ja, jb):
    sigma, diff = ja + jb, ja - jb
    return j - sigma / 4 + (diff**2 - 2 * sigma**2) / (16 * j)


def coupling(j, ja, jb):
    return -(ja - jb) / (2 * np.sqrt(2)) * (1 + (ja + jb) / (4 * j))


# Test the three-level matrices against the full operators.
alpha, beta = np.eye(2)
singlet = (np.kron(alpha, beta) - np.kron(beta, alpha)) / np.sqrt(2)
triplet0 = (np.kron(alpha, beta) + np.kron(beta, alpha)) / np.sqrt(2)
upper = np.array([np.kron(singlet, alpha), np.kron(triplet0, alpha),
                  np.kron(np.kron(alpha, alpha), beta)])
lower = np.array([np.kron(-singlet, beta), np.kron(triplet0, beta),
                  np.kron(np.kron(beta, beta), alpha)])
j0, a0, b0, nh0, ns0 = -7.3, 2.1, -0.6, 5.2, 1.7
h0 = hamiltonian(nh0, ns0, j0, a0, b0)
s0, d0, r2 = a0 + b0, a0 - b0, np.sqrt(2)
for states, direction in ((upper, 1), (lower, -1)):
    block = states @ h0 @ states.T
    block = block - block[0, 0] * np.eye(3)
    derived = np.array([
        [0, d0 / 4, -d0 / (2 * r2)],
        [d0 / 4, j0, s0 / (2 * r2)],
        [-d0 / (2 * r2), s0 / (2 * r2),
         j0 - s0 / 4 - direction * (nh0 - ns0)]])
    assert np.allclose(block, derived, atol=1e-12)


def exact_gap(direction, j, ja, jb):
    """Locate the smallest eigenvalue gap near the leading-order crossing."""
    index = np.where(np.isclose(total_z, direction / 2))[0]

    def gap_squared(difference):
        h = hamiltonian(difference, 0, j, ja, jb)
        levels = np.linalg.eigvalsh(h[np.ix_(index, index)])
        return np.min(np.diff(levels))**2

    centre = direction * (j - (ja + jb) / 4)
    found = minimize_scalar(gap_squared, bounds=(centre - 1, centre + 1),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, np.sqrt(found.fun)


# Separate cases expose the Sigma^2 and D^2 corrections.
# Ten percent of the correction allows for omitted higher orders.
for j in (-8.0, 8.0):
    for ja, jb in ((1.25, 0.75), (1.0, -1.0)):
        for direction in (1, -1):
            place_exact, gap = exact_gap(direction, j, ja, jb)
            place_formula = direction * crossing(j, ja, jb)
            correction = abs(crossing(j, ja, jb) - j + (ja + jb) / 4)
            assert abs(place_exact - place_formula) < 0.10 * correction
            assert abs(gap / (2 * abs(coupling(j, ja, jb))) - 1) < 0.01


def mean_values(h, lifetime):
    """Average over exponentially distributed residence times."""
    energy, vectors = np.linalg.eigh(h)
    rho = vectors.T @ rho_start @ vectors
    omega = 2 * np.pi * (energy[:, None] - energy[None, :])
    rho = rho / (1 + (omega * lifetime)**2)
    target = np.sum(rho * (vectors.T @ target_z @ vectors))
    hydrides = np.sum(rho * (vectors.T @ hydride_z @ vectors))
    return 2 * target, hydrides


gamma_h = physical_constants["proton gyromag. ratio in MHz/T"][0] * 1e6
ratio_n = -0.1014       # rounded nuclear input, absent from scipy.constants
shift_hydride, shift_proton = -22e-6, 8e-6
slope_hydride = gamma_h * (1 + shift_hydride)
slope_proton = gamma_h * (1 + shift_proton)
slope_nitrogen = gamma_h * ratio_n
j_hh, lifetime = -8.0, 0.2


def polarisation(field, slope_target, j, ja, jb, tau=lifetime):
    h = hamiltonian(slope_hydride * field, slope_target * field, j, ja, jb)
    return mean_values(h, tau)[0]


print(f"Proton gyromagnetic ratio / 2pi: {gamma_h/1e6:.4f} MHz/T")
print(f"15N/proton gyromagnetic ratio (rounded input): {ratio_n:.4f}")
print(f"Hydride shift: {shift_hydride*1e6:.1f} ppm")
print(f"Proton-target shift: {shift_proton*1e6:.1f} ppm")
print(f"J between hydrides: {j_hh:.1f} Hz; mean lifetime: {lifetime:.2f} s")

examples = (("Proton", slope_proton, 1.0, 1e3, "mT"),
            ("Weak 15N", slope_nitrogen, -1.0, 1e6, "uT"))
for name, slope_s, ja, scale, unit in examples:
    slope = slope_hydride - slope_s
    for j in (j_hh, -j_hh):
        a_value = crossing(j, ja, 0.0)
        v_value = coupling(j, ja, 0.0)
        field = abs(a_value / slope)
        sign = -np.sign(a_value * slope)
        resonance = slope * field

        def negative_transfer(x):
            return -abs(polarisation(x * field, slope_s, j, ja, 0.0))

        found = minimize_scalar(negative_transfer, bounds=(0.7, 1.3),
                                method="bounded", options={"xatol": 1e-7})
        best_field = found.x * field
        best_p = polarisation(best_field, slope_s, j, ja, 0.0)
        assert abs(found.x - 1) < 0.005
        assert np.sign(best_p) == sign

        # Mixing with T0 and transfer within the other block, which is not
        # coupled to this one, set this tolerance.
        t_scaled = 2 * np.pi * lifetime
        for x in np.linspace(0.5, 1.5, 21):
            detuning = slope * x * field - resonance
            predicted = sign * 2 * (v_value * t_scaled)**2 / (
                1 + t_scaled**2 * (detuning**2 + 4 * v_value**2))
            actual = polarisation(x * field, slope_s, j, ja, 0.0)
            assert abs(actual - predicted) < 0.006

        h = hamiltonian(slope_hydride * field, slope_s * field, j, ja, 0.0)
        p_here, hydride_here = mean_values(h, lifetime)
        assert abs(p_here / 2 + hydride_here) < 1e-8
        reverse = polarisation(-field, slope_s, j, ja, 0.0)
        assert abs(reverse + p_here) < 1e-8
        assert abs(polarisation(field, slope_s, j, ja, ja)) < 1e-8

        if j == j_hh:
            best_time = 1 / (4 * abs(v_value))
            energy, vectors = np.linalg.eigh(h)
            propagator = (vectors * np.exp(-2j*np.pi*energy*best_time)
                          ) @ vectors.T
            rho_time = propagator @ rho_start @ propagator.conj().T
            p_time = 2 * np.trace(rho_time @ target_z).real
            assert sign * p_time > 0.95
            peak_formula = sign * 2 * (v_value * t_scaled)**2 / (
                1 + 4 * (v_value * t_scaled)**2)
            leading = abs((j - ja / 4) / slope)
            simple = abs(j / slope)
            print(f"{name}: Ja = {ja:.1f} Hz, Jb = 0.0 Hz")
            print(f"{name}: frequency-difference slope = {slope/scale:.5f}"
                  f" Hz/{unit}")
            print(f"{name}: A = {a_value:.5f} Hz; V = {v_value:.5f} Hz")
            print(f"{name}: field from |J| alone = {simple*scale:.5f} {unit}")
            print(f"{name}: leading crossing = {leading*scale:.5f} {unit}")
            print(f"{name}: corrected crossing = {field*scale:.5f} {unit}")
            print(f"{name}: full-model optimum = {best_field*scale:.5f} {unit}")
            print(f"{name}: lifetime-averaged P = {best_p:.5f}")
            print(f"{name}: two-level peak P = {peak_formula:.5f}")
            print(f"{name}: time of greatest transfer = {best_time:.4f} s")
            print(f"{name}: full-model P at that time = {p_time:.5f}")
        else:
            print(f"{name}: with J = {j:.1f} Hz, optimum P = {best_p:.5f}"
                  f" at {best_field*scale:.5f} {unit}")

# Check the lifetime average by direct propagation and time quadrature.
field_test = 0.2e-6
h = hamiltonian(slope_hydride * field_test, slope_nitrogen * field_test,
                j_hh, -1.0, 0.0)
dt, steps = 0.001, 4000
step = expm(-2j * np.pi * h * dt)
rho = rho_start.astype(complex)
integral = 0.0
for n in range(steps + 1):
    weight = 0.5 if n in (0, steps) else 1.0
    p_now = 2 * np.trace(rho @ target_z).real
    integral += weight * p_now * np.exp(-n * dt / lifetime) * dt / lifetime
    rho = step @ rho @ step.conj().T
assert abs(integral - mean_values(h, lifetime)[0]) < 1e-3

# Strong couplings are treated only with the full Hamiltonian.
fields = np.linspace(0, 2e-6, 2001)
print("15N scans from 0 to 2 uT, J = -8 Hz and Jb = 0 Hz:")
for ja, tau in ((-1, 0.2), (-2, 0.2), (-5, 0.2), (-10, 0.2),
                (-20, 0.2), (-20, 0.02)):
    values = np.array([polarisation(b, slope_nitrogen, j_hh, ja, 0.0, tau)
                       for b in fields])
    high, low = np.argmax(values), np.argmin(values)
    print(f"Ja={ja:.0f} Hz, tau={tau:.2f} s: max P={values[high]:.4f}"
          f" at {fields[high]*1e6:.3f} uT; min P={values[low]:.4f}"
          f" at {fields[low]*1e6:.3f} uT")
    print(f"  weak-coupling value of -A = {-crossing(j_hh, ja, 0):.4f} Hz")

print("success")
```

Output:

```
Proton gyromagnetic ratio / 2pi: 42.5775 MHz/T
15N/proton gyromagnetic ratio (rounded input): -0.1014
Hydride shift: -22.0 ppm
Proton-target shift: 8.0 ppm
J between hydrides: -8.0 Hz; mean lifetime: 0.20 s
Proton: Ja = 1.0 Hz, Jb = 0.0 Hz
Proton: frequency-difference slope = -1.27732 Hz/mT
Proton: A = -8.24219 Hz; V = -0.34250 Hz
Proton: field from |J| alone = 6.26309 mT
Proton: leading crossing = 6.45881 mT
Proton: corrected crossing = 6.45270 mT
Proton: full-model optimum = 6.45424 mT
Proton: lifetime-averaged P = -0.21087
Proton: two-level peak P = -0.21281
Proton: time of greatest transfer = 0.7299 s
Proton: full-model P at that time = -0.99446
Proton: with J = 8.0 Hz, optimum P = 0.22621 at 6.06086 mT
Weak 15N: Ja = -1.0 Hz, Jb = 0.0 Hz
Weak 15N: frequency-difference slope = 46.89390 Hz/uT
Weak 15N: A = -7.74219 Hz; V = 0.36460 Hz
Weak 15N: field from |J| alone = 0.17060 uT
Weak 15N: leading crossing = 0.16527 uT
Weak 15N: corrected crossing = 0.16510 uT
Weak 15N: full-model optimum = 0.16509 uT
Weak 15N: lifetime-averaged P = 0.22621
Weak 15N: two-level peak P = 0.22821
Weak 15N: time of greatest transfer = 0.6857 s
Weak 15N: full-model P at that time = 0.99566
Weak 15N: with J = 8.0 Hz, optimum P = -0.21087 at 0.17580 uT
15N scans from 0 to 2 uT, J = -8 Hz and Jb = 0 Hz:
Ja=-1 Hz, tau=0.20 s: max P=0.2262 at 0.165 uT; min P=-0.0000 at 0.000 uT
  weak-coupling value of -A = 7.7422 Hz
Ja=-2 Hz, tau=0.20 s: max P=0.3813 at 0.159 uT; min P=-0.0000 at 0.000 uT
  weak-coupling value of -A = 7.4688 Hz
Ja=-5 Hz, tau=0.20 s: max P=0.4280 at 0.142 uT; min P=-0.0000 at 0.000 uT
  weak-coupling value of -A = 6.5547 Hz
Ja=-10 Hz, tau=0.20 s: max P=0.3223 at 0.140 uT; min P=0.0000 at 0.000 uT
  weak-coupling value of -A = 4.7188 Hz
Ja=-20 Hz, tau=0.20 s: max P=0.2026 at 0.189 uT; min P=-0.0000 at 0.000 uT
  weak-coupling value of -A = -0.1250 Hz
Ja=-20 Hz, tau=0.02 s: max P=0.1277 at 0.246 uT; min P=0.0000 at 0.000 uT
  weak-coupling value of -A = -0.1250 Hz
success
```
